# Line Shape of Conduction-Band-to-Acceptor Luminescence: a program that tests the result

```python
"""
Conduction-band-to-acceptor luminescence, nondegenerate electrons.
Result under test: with a constant matrix element and a frozen photon factor,
    R(E) = B n N_A0 (2/sqrt(pi)) (kT)^(-3/2) sqrt(eps) exp(-eps/kT),
    eps = E - (Eg - EA) > 0,   maximum at E = Eg - EA + kT/2.
E: photon energy, Eg: band gap, EA: acceptor binding energy,
n: electron density, N_A0: neutral acceptor density, B: capture coefficient,
T: electron temperature.  Reduced energy in the code: x = eps/kT.
Material parameters are rough typical values for 4H-SiC with aluminium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammainc, lambertw

hbar, e, m0 = const.hbar, const.e, const.m_e
c, eps0, kB = const.c, const.epsilon_0, const.k
meV = 1e-3 * e

# Rough inputs
T = 100.0
gap, binding = 3.28 * e, 0.20 * e
masses = np.array([0.6, 0.3, 0.3]) * m0   # first one along the valley vector
valleys = 3
hole_mass = 1.0 * m0
lattice_a = 0.308e-9
density = 1e15 * 1e6
index = 2.7
permittivity = 9.7
sigma = 2.0 * meV
phonon = 77 * meV
second_band = 0.12 * e
donor_binding = 60 * meV
donor_density = 1e16 * 1e6
varshni_a, varshni_b = 6.5e-4 * e, 1300.0

kT = kB * T
threshold = gap - binding
mass_dos = np.prod(masses) ** (1 / 3)


def peak_of(log_shape, upper=6.0):
    """Reduced energy at which a line shape, given by its log, is largest."""
    found = minimize_scalar(lambda x: -log_shape(x), bounds=(1e-3, upper),
                            method="bounded", options={"xatol": 1e-11})
    return found.x


def log_line(x):
    return 0.5 * np.log(x) - x


# --- Explicit sum over electron states in a periodic box, one valley ---
box = 500e-9
twists = [0.137, 0.291, 0.418]            # shifted k grid, no shell degeneracy
axis_energy = []
for mass, twist in zip(masses, twists):
    top = int(np.ceil(box * np.sqrt(2 * mass * 12 * kT) / hbar / (2*np.pi))) + 1
    k = 2 * np.pi / box * (np.arange(-top, top + 1) + twist)
    axis_energy.append(hbar**2 * k**2 / (2 * mass) / kT)
ax, ay, az = axis_energy
states = (ax[:, None, None] + ay[None, :, None] + az[None, None, :]).ravel()
states = states[states < 12]
weights = np.exp(-states)
partition_sum = weights.sum() / box**3
partition_formula = (mass_dos * kT / (2 * np.pi * hbar**2)) ** 1.5
assert abs(partition_sum / partition_formula - 1) < 1e-3
for x in (0.5, 1.0, 2.0, 4.0):
    fraction = weights[states < x].sum() / weights.sum()
    assert abs(fraction - gammainc(1.5, x)) < 3e-3
edges = np.linspace(0.2, 6.0, 59)
spectrum, _ = np.histogram(states, bins=edges, weights=weights)
mid = 0.5 * (edges[1:] + edges[:-1])
design = np.column_stack([np.ones_like(mid), np.log(mid), -mid])
_, exponent, slope = np.linalg.lstsq(design, np.log(spectrum), rcond=None)[0]
assert abs(exponent - 0.5) < 0.03 and abs(slope - 1) < 0.03
assert abs(exponent / slope - 0.5) < 0.03
Nc = 2 * valleys * partition_formula

# --- Explicit sum over photon modes for the spontaneous emission rate ---
photon_box = 8e-6
omega = (threshold + kT / 2) / hbar
p_vec = np.array([1.0, 0.4 - 0.7j, -0.5j]) * 1e-26      # arbitrary test vector
p_sq = np.sum(np.abs(p_vec) ** 2)
radius = index * omega * photon_box / (2 * np.pi * c)
top = int(1.05 * radius) + 2
g = np.arange(-top, top + 1).astype(float)
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
length = np.sqrt(gx**2 + gy**2 + gz**2)
shell = (length > 0.95 * radius) & (length < 1.05 * radius)
length = length[shell]
along = (gx[shell]*p_vec[0] + gy[shell]*p_vec[1] + gz[shell]*p_vec[2]) / length
transverse = p_sq - np.abs(along) ** 2                  # both polarizations
mode_omega = omega * length / radius
coupling = (e/m0)**2 * hbar / (2*eps0*index**2*mode_omega*photon_box**3)
rate_sum = 2*np.pi/hbar * np.sum(coupling*transverse) / (0.1*hbar*omega)
rate_formula = index*e**2*omega*p_sq / (3*np.pi*eps0*hbar*m0**2*c**3)
assert abs(rate_sum / rate_formula - 1) < 0.01
del gx, gy, gz, shell

# --- Peak, normalization, mean and width of the ideal line ---
x_peak = peak_of(log_line)
assert abs(x_peak - 0.5) < 1e-6


def line(x):
    return 2 / np.sqrt(np.pi) * np.sqrt(x) * np.exp(-x)


area = quad(line, 0, 60, limit=200)[0]
mean = quad(lambda x: x * line(x), 0, 60, limit=200)[0]
assert abs(area - 1) < 1e-6 and abs(mean - 1.5) < 1e-6
half = line(0.5) / 2
x_low = brentq(lambda x: line(x) - half, 1e-9, 0.5)
x_high = brentq(lambda x: line(x) - half, 0.5, 10)
arg = -1 / (4 * np.e)
assert abs(x_low + lambertw(arg, 0).real / 2) < 1e-8
assert abs(x_high + lambertw(arg, -1).real / 2) < 1e-8
width = (x_high - x_low) * kT

# --- Photon-energy power factors ---
photon_shift = {}
for power in (1, 2, 3, 4):
    x = peak_of(lambda y: log_line(y) + power * np.log1p(y * kT / threshold))
    photon_shift[power] = (x - 0.5) * kT
    assert abs(photon_shift[power] / (power*kT**2/(2*threshold)) - 1) < 0.03

# --- Matrix element of a hydrogenic acceptor ---
for ka in (0.7, 2.0, 5.0):
    transform = quad(lambda r: r * np.exp(-r) * np.sin(ka * r) / ka, 0, 60,
                     limit=400)[0] / 2     # equals 1 in the limit ka -> 0
    assert abs(transform**2 * (1 + ka**2)**4 - 1) < 1e-5
bohr = hbar / np.sqrt(2 * hole_mass * binding)
ratio = mass_dos / hole_mass
x = peak_of(lambda y: log_line(y) - 4 * np.log1p(ratio * y * kT / binding))
direct_shift = (x - 0.5) * kT
assert abs(direct_shift / (-2 * ratio * kT**2 / binding) - 1) < 0.10

k0 = 2 * np.pi / (np.sqrt(3) * lattice_a)
nodes, node_w = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(24) / 24
sin_t = np.sqrt(1 - nodes**2)
ux = np.repeat(nodes[:, None], 24, axis=1)
uy, uz = np.outer(sin_t, np.cos(phi)), np.outer(sin_t, np.sin(phi))
dir_w = np.repeat(node_w[:, None], 24, axis=1) / 48


def valley_factor(x):
    """Squared envelope at k0 + q, averaged over one energy ellipsoid."""
    q = np.sqrt(2 * masses * x * kT) / hbar
    K2 = (k0 + q[0]*ux)**2 + (q[1]*uy)**2 + (q[2]*uz)**2
    return np.sum(dir_w * ((1 + k0**2*bohr**2) / (1 + K2*bohr**2))**4)


x = peak_of(lambda y: log_line(y) + np.log(valley_factor(y)))
valley_shift = (x - 0.5) * kT
s = (k0*bohr)**2 / (1 + (k0*bohr)**2)
valley_slope = ((80*s**2 - 8*s)*masses[0] - 8*s*(masses[1] + masses[2])) \
    / (3 * hbar**2 * k0**2)
assert abs(valley_shift / (valley_slope * kT**2 / 2) - 1) < 0.05

# --- Degeneracy ---
def filling(eta):
    """Electron density over Nc for reduced chemical potential eta."""
    return 2/np.sqrt(np.pi) * quad(
        lambda t: 2*t*t*np.exp(-np.logaddexp(0, t*t - eta)), 0, 8)[0]


def fermi_peak(eta):
    return peak_of(lambda y: 0.5*np.log(y) - np.logaddexp(0, y - eta))


eta = brentq(lambda h: np.log(filling(h) * Nc / density), -30, 3)
fermi_shift = (fermi_peak(eta) - 0.5) * kT
first_order = 0.5 * density / Nc * np.exp(-0.5) * kT
assert abs(fermi_shift / first_order - 1) < 0.03
eta_ten = 0.55 - np.log(10)               # condition x(1-f)=1/2 at x=0.55
assert abs(fermi_peak(eta_ten) - 0.55) < 1e-6
density_ten = filling(eta_ten) * Nc

# --- Gaussian broadening ---
t = np.linspace(0, 4.5, 9001)


def broadened_peak(s_red):
    def log_conv(y):
        f = t*t*np.exp(-t*t - (y - t*t)**2 / (2*s_red**2))
        return np.log(np.sum(f))
    return peak_of(log_conv, 3.0)


small = 0.04
assert abs((broadened_peak(small) - 0.5) / (2*small**2) - 1) < 0.10
broad_shift = (broadened_peak(sigma / kT) - 0.5) * kT
assert broad_shift > 0

# --- Gap shrinkage against the thermal rise ---
def shrink(temp):
    return varshni_a * temp**2 / (temp + varshni_b)


def shrink_rate(temp):
    return varshni_a * temp * (temp + 2*varshni_b) / (temp + varshni_b)**2


def peak_energy(temp):
    return gap + shrink(T) - shrink(temp) - binding + kB * temp / 2


net_rate = (peak_energy(T + 0.5) - peak_energy(T - 0.5)) / 1.0
assert abs(net_rate - (kB/2 - shrink_rate(T))) < 1e-3 * kB
turn = brentq(lambda q: shrink_rate(q) - kB/2, 1, 300)
top_T = minimize_scalar(lambda q: -(peak_energy(q) - threshold)/meV,
                        bounds=(1, 300), method="bounded").x
assert abs(turn - top_T) < 0.1

# --- Neighbouring features ---
pair_distance = (3 / (4 * np.pi * donor_density)) ** (1/3)
pair_coulomb = e**2 / (4*np.pi*eps0*permittivity*pair_distance)
pair_offset = donor_binding - pair_coulomb
second_weight = np.exp(-second_band / kT)

E_peak = threshold + x_peak * kT
wavelength = const.h * c / E_peak
width_nm = const.h*c*(1/(threshold + x_low*kT) - 1/(threshold + x_high*kT))*1e9

print("INPUTS (rough, 4H-SiC:Al)")
print(f"temperature = {T:.0f} K")
print(f"gap = {gap/e:.2f} eV, acceptor binding = {binding/e:.2f} eV")
print("electron masses =", np.round(masses/m0, 2), "m0, valleys =", valleys)
print(f"hole mass = {hole_mass/m0:.1f} m0, lattice a = {lattice_a*1e9:.3f} nm")
print(f"electron density = {density/1e6:.1e} cm^-3")
print(f"refractive index = {index}, permittivity = {permittivity}")
print("IDEAL LINE")
print(f"kT = {kT/meV:.3f} meV, kT/2 = {kT/2/meV:.3f} meV")
print(f"threshold Eg-EA = {threshold/e:.4f} eV")
print(f"peak energy = {E_peak/e:.4f} eV")
print(f"peak vacuum wavelength = {wavelength*1e9:.2f} nm")
print(f"mean energy above threshold = {mean*kT/meV:.2f} meV")
print(f"half-height points = {x_low:.4f}, {x_high:.4f} kT")
print(f"half-height points = {x_low*kT/meV:.2f}, {x_high*kT/meV:.2f} meV")
print(f"full width = {width/kT:.4f} kT = {width/meV:.2f} meV")
print(f"full width in wavelength = {width_nm:.2f} nm")
for x in (0.1, 0.5, 1.0, 2.0, 4.0):
    print(f"height at {x:.1f} kT ({x*kT/meV:.2f} meV) = {line(x)/line(0.5):.3f}")
print(f"EA if peak read as Eg-EA = {(gap-E_peak)/e:.4f} eV")
print("STATE-SUM AND MODE-SUM TESTS")
print(f"electron states summed = {states.size}")
print(f"fitted exponent = {exponent:.3f}, fitted slope = {slope:.3f} /kT")
print(f"fitted peak = {exponent/slope:.3f} kT")
print(f"photon mode sum / rate formula = {rate_sum/rate_formula:.4f}")
print("PEAK SHIFTS FROM NEGLECTED EFFECTS")
for power in (1, 2, 3, 4):
    print(f"photon factor E^{power}: {photon_shift[power]/meV:+.4f} meV")
print(f"acceptor radius = {bohr*1e9:.3f} nm, k0 = {k0*1e-9:.2f} nm^-1")
print(f"k0 times radius = {k0*bohr:.2f}")
print(f"matrix element, envelope component at k0 alone: {valley_shift/meV:+.4f} meV")
print(f"matrix element, if gap were direct: {direct_shift/meV:+.3f} meV")
print(f"Nc = {Nc/1e6:.2e} cm^-3, n/Nc = {density/Nc:.2e}")
print(f"degeneracy: {fermi_shift/meV:+.5f} meV")
print(f"density for 10% rise of kT/2 = {density_ten/1e6:.2e} cm^-3")
print(f"broadening rms {sigma/meV:.1f} meV: {broad_shift/meV:+.3f} meV")
print("TEMPERATURE AND NEIGHBOURS")
print(f"Varshni: {varshni_a/e:.1e} eV/K, {varshni_b:.0f} K (rough)")
print(f"thermal rise k/2 = {kB/2/meV:.4f} meV/K")
print(f"gap shrinkage rate = {shrink_rate(T)/meV:.4f} meV/K")
print(f"net peak drift = {net_rate/meV:+.4f} meV/K")
print(f"peak energy turns over at {turn:.1f} K")
print(f"second band {second_band/e:.2f} eV up, Boltzmann = {second_weight:.1e}")
print(f"donor: {donor_binding/meV:.0f} meV, {donor_density/1e6:.0e} cm^-3")
print(f"pair distance = {pair_distance*1e9:.1f} nm")
print(f"pair Coulomb energy = {pair_coulomb/meV:.2f} meV")
print(f"nearly dark pair at this distance: below threshold by {pair_offset/meV:.1f} meV")
print(f"replica peak ({phonon/meV:.0f} meV phonon) = {(E_peak-phonon)/e:.4f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough, 4H-SiC:Al)
temperature = 100 K
gap = 3.28 eV, acceptor binding = 0.20 eV
electron masses = [0.6 0.3 0.3] m0, valleys = 3
hole mass = 1.0 m0, lattice a = 0.308 nm
electron density = 1.0e+15 cm^-3
refractive index = 2.7, permittivity = 9.7
IDEAL LINE
kT = 8.617 meV, kT/2 = 4.309 meV
threshold Eg-EA = 3.0800 eV
peak energy = 3.0843 eV
peak vacuum wavelength = 401.98 nm
mean energy above threshold = 12.93 meV
half-height points = 0.0509, 1.8463 kT
half-height points = 0.44, 15.91 meV
full width = 1.7954 kT = 15.47 meV
full width in wavelength = 2.01 nm
height at 0.1 kT (0.86 meV) = 0.667
height at 0.5 kT (4.31 meV) = 1.000
height at 1.0 kT (8.62 meV) = 0.858
height at 2.0 kT (17.23 meV) = 0.446
height at 4.0 kT (34.47 meV) = 0.085
EA if peak read as Eg-EA = 0.1957 eV
STATE-SUM AND MODE-SUM TESTS
electron states summed = 2193326
fitted exponent = 0.502, fitted slope = 1.001 /kT
fitted peak = 0.502 kT
photon mode sum / rate formula = 1.0023
PEAK SHIFTS FROM NEGLECTED EFFECTS
photon factor E^1: +0.0121 meV
photon factor E^2: +0.0242 meV
photon factor E^3: +0.0364 meV
photon factor E^4: +0.0487 meV
acceptor radius = 0.436 nm, k0 = 11.78 nm^-1
k0 times radius = 5.14
matrix element, envelope component at k0 alone: +0.0417 meV
matrix element, if gap were direct: -0.262 meV
Nc = 3.37e+18 cm^-3, n/Nc = 2.97e-04
degeneracy: +0.00078 meV
density for 10% rise of kT/2 = 5.51e+17 cm^-3
broadening rms 2.0 meV: +1.010 meV
TEMPERATURE AND NEIGHBOURS
Varshni: 6.5e-04 eV/K, 1300 K (rough)
thermal rise k/2 = 0.0431 meV/K
gap shrinkage rate = 0.0895 meV/K
net peak drift = -0.0465 meV/K
peak energy turns over at 45.4 K
second band 0.12 eV up, Boltzmann = 9.0e-07
donor: 60 meV, 1e+16 cm^-3
pair distance = 28.8 nm
pair Coulomb energy = 5.16 meV
nearly dark pair at this distance: below threshold by 54.8 meV
replica peak (77 meV phonon) = 3.0073 eV
ALL CHECKS PASSED
```
